Dear colleague,

The first calculation below, of the angle response of your Fe-bearing salt residue, is \textbf{wrong}: it predicts a negative X-ray intensity. I follow it to that symptom, locate the faulty line, mend it, and work out the error for a residue of height $H = 100$~nm on silicon at a photon energy $E = 9.67$~keV.

\paragraph{Premises.}
A monochromatic plane wave of wavelength $\lambda = hc/E = 0.1282$~nm, with its electric field parallel to the surface, strikes a flat reflector at the glancing angle $\theta$. The height $z$ is measured upward from the surface, the time factor is $e^{-i\omega t}$, and the amplitude reflection coefficient at $z=0$ is $r=\sqrt{R}\,e^{-i\phi}$. The residue holds $N$ Fe atoms per unit wafer area, spread uniformly over $0\le z\le H$. I take it to be dilute and weakly absorbing, and set its refraction and its absorption of both incoming and fluorescent rays to zero. The intensity above the surface, in units of the incident intensity, is then
\begin{equation}
I(z)=\left|e^{-iqz/2}+r\,e^{iqz/2}\right|^2=1+R+2\sqrt{R}\,\cos(qz-\phi),
\qquad q=\frac{4\pi\sin\theta}{\lambda}.
\label{eq:field}
\end{equation}
Each Fe atom fluoresces in proportion to $I(z)$, and the detector views a fixed, fully illuminated area. The count rate is therefore
\begin{equation}
S=KNM,\qquad M=\frac{1}{H}\int_0^H I(z)\,dz,
\label{eq:mean}
\end{equation}
where $M$ is the mean excitation and the calibration constant $K$ is independent of $\theta$ and $H$.

For the wafer I use a model: a lossless free-electron medium with an assumed electron density $n_e=700$~nm$^{-3}$. All the numerical results that follow belong to this model. Its permittivity is $1-\sin^2\theta_c$, with $\sin^2\theta_c=r_e n_e\lambda^2/\pi$ and $r_e$ the classical electron radius, so the critical angle is $\theta_c=0.184^\circ$. Define
\begin{equation}
x=\frac{\sin\theta}{\sin\theta_c},\qquad q_c=4\sqrt{\pi r_e n_e},\qquad a=q_cH.
\end{equation}
Then $q=q_cx$ and $qH=ax$, with $q_c=0.315$~nm$^{-1}$ and $a=31.5$. The normal wave number is $q_cx/2$ above the surface and $q_c\sqrt{x^2-1}/2$ below it. Continuity of the field and of its normal derivative gives the Fresnel coefficient
\begin{equation}
r=\frac{x-\sqrt{x^2-1}}{x+\sqrt{x^2-1}}.
\end{equation}
For $x<1$ the root that decays into the wafer is $i\sqrt{1-x^2}$, whence
\begin{equation}
R=1,\qquad \phi=2\arccos x,\qquad \sin\phi=2x\sqrt{1-x^2}.
\label{eq:below}
\end{equation}
For $x\ge1$ the coefficient is real and positive, so $\phi=0$ and $R=(x-\sqrt{x^2-1})^4$.

\paragraph{The wrong attempt.}
Insert (\ref{eq:field}) into (\ref{eq:mean}). The constant part averages to $1+R$, and the cosine has the antiderivative $\sin(qz-\phi)/q$. Reasoning, wrongly, that a sine contributes nothing at $z=0$, I write
\begin{equation}
\int_0^H\cos(qz-\phi)\,dz=\frac{\sin(qH-\phi)}{q}
\qquad\mbox{(wrong)},
\label{eq:faulty}
\end{equation}
and obtain
\begin{equation}
M_{\mathrm w}=1+R+2\sqrt{R}\,\frac{\sin(qH-\phi)}{qH}
\qquad\mbox{(wrong)}.
\label{eq:wrong}
\end{equation}
Take $x=0.5$ as the working point. There $\theta=0.0920^\circ$, $qH=15.7$ and $\phi=2.09$~rad, and the wrong answer is $M_{\mathrm w}=2.112$. Equation (\ref{eq:wrong}) tends to $1+R$ for $qH\gg1$, as an average over many fringes should, so a test on a tall deposit does not expose it.

\paragraph{The symptom.}
The intensity (\ref{eq:field}) lies between $(1-\sqrt{R})^2$ and $(1+\sqrt{R})^2$ at every height, and its mean must lie there too. Below the critical angle this means $0\le M\le4$. Now shrink the deposit at a fixed angle with $0<x<1$. The mean should approach $I(0)$, yet (\ref{eq:wrong}) behaves as
\begin{equation}
M_{\mathrm w}\sim-\frac{2\sqrt{R}\,\sin\phi}{qH}\longrightarrow-\infty
\qquad(H\to0).
\end{equation}
For a deposit 1~nm high at the working angle it gives $M_{\mathrm w}=-9.86$, a negative mean of a squared modulus.

The same symptom appears in an angle scan of your residue at its full height. For $x\to0$, equation (\ref{eq:below}) gives $\phi=\pi-2x+O(x^3)$, so that $\sin(ax-\phi)=-(a+2)x+O(x^3)$ and
\begin{equation}
M_{\mathrm w}\longrightarrow 2-\frac{2(a+2)}{a}=-\frac{4}{a}=-0.127.
\end{equation}
The true limit is zero, because $r\to-1$ and $q\to0$ make the incident and reflected waves cancel throughout the deposit. The wrong curve instead passes through zero at $\theta=0.0033^\circ$ and ends at a negative count rate.

\paragraph{The faulty line.}
The fault is in (\ref{eq:faulty}). At $H=0$ its left side vanishes, while its right side is $-\sin\phi/q$. The antiderivative is zero at $z=\phi/q$, the first antinode of the standing wave, which at the working point lies 13.3~nm above the surface. The right side of (\ref{eq:faulty}) is thus the integral from that antinode to $H$. It leaves out the interference term between the surface and the antinode.

\paragraph{The mended derivation.}
With both limits kept,
\begin{equation}
\int_0^H\cos(qz-\phi)\,dz=\frac{\sin(qH-\phi)-\sin(-\phi)}{q}
=\frac{\sin(qH-\phi)+\sin\phi}{q},
\end{equation}
and the mean excitation is
\begin{equation}
M=1+R+2\sqrt{R}\,\frac{\sin(qH-\phi)+\sin\phi}{qH}.
\label{eq:right}
\end{equation}
This holds for any $R$ and $\phi$, given a uniform deposit that leaves the field (\ref{eq:field}) undisturbed. Turning the sum of sines into a product gives
\begin{equation}
M=1+R+2\sqrt{R}\,\cos\!\left(\frac{qH}{2}-\phi\right)\frac{\sin(qH/2)}{qH/2}.
\label{eq:product}
\end{equation}
The interference term is its value at mid-height, multiplied by a factor of modulus at most one. Hence $M$ respects the bounds that $M_{\mathrm w}$ violated.

For a thin deposit, the inequality $|\cos(qz-\phi)-\cos\phi|\le qz$ shows that $M$ differs from $I(0)$ by at most $\sqrt{R}\,qH$. At a fixed angle, therefore,
\begin{equation}
M\longrightarrow 1+R+2\sqrt{R}\,\cos\phi=|1+r|^2\qquad(qH\to0).
\end{equation}
This is the film-like surface response, equal to $4x^2$ below the critical angle. For the deposit 1~nm high, (\ref{eq:right}) gives $M=1.14$, against a surface response of 1.00.

For a tall deposit, (\ref{eq:product}) shows that $M$ differs from $1+R$ by at most $4\sqrt{R}/(qH)$, so
\begin{equation}
M\longrightarrow 1+R\qquad(qH\to\infty).
\end{equation}
This is the particle response, in which the incident and reflected intensities add without interference.

Lowering the angle at fixed height also makes $qH$ small, but it takes the surface response to zero as well. Below the critical angle $I(z)=4\sin^2(qz/2+\arcsin x)$, whose leading term for $x\to0$ is $x^2(q_cz+2)^2$. Averaging over the height gives
\begin{equation}
\frac{M}{4x^2}\longrightarrow 1+\frac{a}{2}+\frac{a^2}{12}\qquad(x\to0).
\end{equation}
The mended curve thus goes to zero as required, while staying a factor of 99.4 above the film response for your residue.

\paragraph{The size of the error.}
Subtracting (\ref{eq:right}) from (\ref{eq:wrong}) and using (\ref{eq:below}), I find
\begin{equation}
M_{\mathrm w}-M=-\frac{2\sqrt{R}\,\sin\phi}{qH}=-\frac{4}{a}\sqrt{1-x^2}
\qquad(0<x<1).
\label{eq:error}
\end{equation}
The error is negative, falls as $1/H$, and does not oscillate with angle. Its magnitude approaches 0.127 at grazing incidence and vanishes at the critical angle. For $x\ge1$ the lossless reflector has $\sin\phi=0$ and the two formulas coincide, so a check above the critical angle misses the slip too. For $H=100$~nm the values are:

\begin{center}
\begin{tabular}{cccccc}
\hline
$x$ & $\theta$ (degrees) & $qH$ & $M$ & $M_{\mathrm w}$ (wrong) & $M_{\mathrm w}-M$\\
\hline
0.01 & 0.00184 & 0.315 & $0.040$ & $-0.087$ & $-0.127$\\
0.05 & 0.00920 & 1.57 & $0.863$ & $0.737$ & $-0.127$\\
0.25 & 0.0460 & 7.87 & $1.903$ & $1.780$ & $-0.123$\\
0.5 & 0.0920 & 15.7 & $2.222$ & $2.112$ & $-0.110$\\
0.9 & 0.166 & 28.3 & $2.108$ & $2.052$ & $-0.055$\\
1.2 & 0.221 & 37.8 & $1.084$ & $1.084$ & $0$\\
\hline
\end{tabular}
\end{center}

At the working point, the error (\ref{eq:error}) makes the excitation too low by 5.0\%. The true excess over the particle response is $M-2=0.222$, so the slip removes 49\% of the finite-height correction. If you convert a count rate into an Fe coverage through (\ref{eq:mean}), with $K$ and $H$ known, the wrong formula returns a coverage $N_{\mathrm w}$ with
\begin{equation}
\frac{N_{\mathrm w}}{N}=\frac{M}{M_{\mathrm w}}=1.052.
\end{equation}
You would report 5.2\% too much iron; the excitation to divide by at this angle is $M=2.222$.

With best wishes